Mean Capture Time of an Oxide Defect Through a Metastable State

Q: A defect in a gate oxide captures a hole in two steps. It goes from a neutral state 1 to a charged metastable state 2', and then relaxes to a stable charged state 2. If the forward rate is a and the relaxation rate is c, why is the mean capture time not just 1/a + 1/c?

A: Because the defect can also return from 2' to 1, at a rate b. The scheme is

1 ⇄ 2' → 2, with 1→2' at a, 2'→1 at b, 2'→2 at c.

The sum 1/a + 1/c is right for b = 0. Otherwise the defect may have to try several times. I take a and c positive, b zero or positive, and all three constant in time. "Capture" means the first arrival in state 2, starting from state 1.

Q: What does a "rate" promise here? A defect might remember how it entered 2'.

A: The assumption is that it does not. In a short time dt the chance of leaving 2' for 1 is b dt and for 2 is c dt, however long it has been there. The chance of still being in 2' after a time t is therefore exp[−(b+c)t], and the mean stay is the integral of this,

∫₀^∞ exp[−(b+c)t] dt = 1/(b+c).

The chance that the stay ends in state 2 is

∫₀^∞ c exp[−(b+c)t] dt = c/(b+c),

and the chance of a return is b/(b+c). If the defect reacted again before its surplus vibrational energy had dissipated, b and c would depend on the time since entry, and this step would fail.

Q: The mean stay in 2' contains c even when the defect goes back to 1. Should a returning defect not stay for 1/b?

A: No. A return is observed only if it happens before relaxation, which selects short stays. The density of stays ending in a return is b exp[−(b+c)t]. Divided by its total weight b/(b+c), it becomes (b+c) exp[−(b+c)t], whose mean is again 1/(b+c). The length of a stay does not depend on how it ends.

Q: Then how do you sum over an unlimited number of failed attempts?

A: By using the fact that each return restores the starting situation. Let T₁ and T₂' be the mean times to reach 2 from 1 and from 2'. They are finite, because each visit to 2' succeeds with the same nonzero probability. From 1 the defect waits 1/a and is then in 2'. From 2' it waits 1/(b+c), and with probability b/(b+c) it must start again from 1:

T₁ = 1/a + T₂'
T₂' = 1/(b+c) + [b/(b+c)] T₁.

Insert the second equation into the first and collect T₁ on the left:

T₁ [1 − b/(b+c)] = 1/a + 1/(b+c).

The bracket equals c/(b+c). Multiplying both sides by (b+c)/c gives

T₁ = (b+c)/(ac) + 1/c = (a+b+c)/(ac).

This is the mean first-passage time; call it τ. Subtracting 1/a = c/(ac) leaves T₂' = (a+b)/(ac), the mean time for a defect that starts in 2'.

Q: I would like to see where that time is spent.

A: Let m be the mean number of visits to 2'. There is one visit for certain, and with probability b/(b+c) the count begins afresh, so

m = 1 + [b/(b+c)] m, hence m = (b+c)/c.

Each visit is preceded by a wait 1/a in state 1, which gives a total of (b+c)/(ac) there. The visits themselves last m/(b+c) = 1/c in all. Thus

τ = 1/a + b/(ac) + 1/c.

The total time in 2' does not depend on b: a faster return makes the visits more numerous and shorter in the same proportion. What b adds is waiting in state 1.

Q: Both arguments rest on the same idea of restarting. Is there a route without it?

A: The master equation for the occupation probabilities gives the whole distribution:

dP₁/dt = −aP₁ + bP₂'
dP₂'/dt = aP₁ − (b+c)P₂'.

Solutions proportional to exp(−λt) require

(a−λ)(b+c−λ) − ab = 0.

Expanding, with s = a+b+c and a(b+c) − ab = ac, gives

λ² − sλ + ac = 0, so λ₁ + λ₂ = s and λ₁λ₂ = ac.

The discriminant is s² − 4ac = (a−c)² + b² + 2b(a+c). It is not negative, so the roots are real and there is no oscillation. The probability of not yet being captured is S = P₁ + P₂'. Adding the two equations gives dS/dt = −cP₂', which is zero at t = 0. With S(0) = 1, the amplitudes A and B of the two exponentials obey A + B = 1 and λ₁A + λ₂B = 0. Therefore

S(t) = [λ₂ exp(−λ₁t) − λ₁ exp(−λ₂t)]/(λ₂−λ₁).

The density of capture times is −dS/dt. Integration by parts turns its mean into the integral of S:

τ = [λ₂/λ₁ − λ₁/λ₂]/(λ₂−λ₁) = (λ₁+λ₂)/(λ₁λ₂) = s/(ac).

This is the earlier result. The roots coincide when b = 0 and a = c; then S = (1+λt) exp(−λt), with mean 2/λ.

A simulation with competing random clocks uses neither argument. For a = 1, b = 2 and c = 1.5 per second, 200,000 runs gave a mean of 2.997 ± 0.006 s (one standard error). The formula gives 4.5/1.5 = 3 s.

Q: Could I replace the whole scheme by one step with rate 1/τ?

A: That reproduces the mean, but not in general the distribution. The second moment is

2∫₀^∞ tS dt = 2(λ₂³−λ₁³)/[(λ₁λ₂)²(λ₂−λ₁)] = 2(λ₁²+λ₁λ₂+λ₂²)/(λ₁λ₂)².

Since λ₁²+λ₁λ₂+λ₂² = s² − ac, subtracting τ² leaves

variance = τ² − 2/(ac),
(standard deviation/mean)² = 1 − 2ac/s².

A single step has a ratio of one. Here s² ≥ 4ac, so the ratio lies between 1/√2 and one. It approaches one when one root is much smaller than the other. Even then the earliest times differ: P₂' begins as at, so the captured fraction begins as act²/2, whereas a single step begins linearly.

Q: So far a, b and c are letters. What sets them in a transistor?

A: Take a p-channel transistor under negative gate bias, with 1.0 nm of SiO₂ below 2.0 nm of HfO₂, at 400 K, where kT = 0.03447 eV. The field in the SiO₂ is 6 MV/cm, and the defect lies 0.6 nm from the channel. Let u be the lattice coordinate, and give both charge states parabolas of equal curvature:

V₁ = E_R u², V₂' = E_R(u−1)² + Δ.

E_R is the relaxation energy, and Δ is the energy of 2' minus that of 1 with the hole at the bottom of its subband. The parabolas cross where 0 = E_R(1−2u) + Δ, that is, at u = (E_R+Δ)/(2E_R). The barrier seen from state 1 is then

E_R u² = (E_R+Δ)²/(4E_R).

Q: What is Δ at this field?

A: The model places 2' at 0.85 eV for a hole at the silicon valence edge and zero field. Two terms lower it. Confinement in the channel gives the hole 0.291 eV in advance; this is the lowest level of a hard-walled triangular well with a normal mass of 0.3 electron masses, whose field is that of the depletion charge plus half the hole charge. The estimate is crude: other treatments of the same well give between 0.27 and 0.37 eV. The oxide field, 0.6 V/nm, points towards the gate and lowers a positive charge by 0.6 × 0.6 = 0.36 eV at the defect. So

Δ = 0.85 − 0.291 − 0.36 = 0.199 eV.

With E_R = 2.2 eV the barrier is 2.399²/8.8 = 0.654 eV.

Q: If you choose a and b separately, you can obtain any answer you like.

A: They are tied together. A hole of kinetic energy ε above the subband bottom sees Δ−ε in place of Δ. Its capture is weighted by the occupation f = 1/[1+exp(ε/kT−η)], where η is the Fermi level measured into the subband in units of kT. The reverse process needs an empty hole state, with weight 1−f, and its barrier is lower by Δ−ε. At each energy, with equal degeneracies for the two defect states,

emission/capture = [(1−f)/f] exp[(Δ−ε)/kT]
= exp(ε/kT−η) exp[(Δ−ε)/kT] = exp(Δ/kT−η).

The energy ε has cancelled, so the integrated rates obey b/a = exp(Δ/kT−η). With a fixed depletion charge of 3×10¹² cm⁻², the channel holds 9.93×10¹² holes per cm², which gives η = 0.769 for an in-plane mass of 0.6 electron masses; masses of 0.43 and 0.8 would give η = 1.38 and 0.31, and final capture times of 2.2 and 5.7 s in place of the 3.78 s found below. One parabolic subband understates the hole states of silicon: the coupled six-band valence structure in the same triangular well puts the Fermi level about 0.045 eV lower and gives about 13 s. With η = 0.769, b/a = exp(5.773−0.769) ≈ 149.

The size of a needs a prefactor: a cross section of 10⁻¹⁵ cm², 5×10¹³ interface impacts per second per hole, and a tunnel factor of 2.62×10⁻⁴. Integration over the occupied subband gives a = 2.00 s⁻¹ and b = 298 s⁻¹. The relaxation is thermally activated over 0.9 eV with an attempt rate of 10¹³ s⁻¹, so c = 10¹³ exp(−0.9/0.03447) = 45.8 s⁻¹. I take c to be independent of field.

Q: Then capture should take about half a second, since 1/a = 0.50 s.

A: That is the mean time to the first charging. The mean time to stable capture is

τ = (2.00 + 298.2 + 45.8)/(2.00 × 45.8) = 3.78 s.

Its parts are 1/a = 0.50 s, 1/c = 0.022 s and b/(ac) = 3.26 s. The defect visits 2' 7.5 times on average, for about 2.9 ms each time. The decay rates are 0.265 and 346 s⁻¹. With roots so far apart, the ratio of standard deviation to mean is 0.999, so the density of capture times follows a single exponential to within about 3% after 10 ms. The captured fraction keeps a delay of about 3 ms and is still about 10% below the single-step value at 30 ms.

Q: The return term dominates. Does the multiphonon barrier still matter?

A: Less than one might expect. When b is much larger than a and c, states 1 and 2' come close to equilibrium before relaxation, and

τ ≈ b/(ac) = exp(Δ/kT−η)/c.

The barrier between the two states has dropped out; the energy difference Δ remains. Here this limit gives 3.26 s, 14% below the full result. More generally, if a and b are both multiplied by a factor r,

τ(r) = (ra+rb+c)/(rac) = (a+b)/(ac) + 1/(ra).

The first term, 3.28 s here, does not change. A larger common prefactor can therefore shorten τ by at most 13%. The protection is one-sided: r = 0.1 gives 3.28 + 5.0 = 8.3 s. A higher barrier acts as a small r: E_R = 2.6 eV gives 12 s and E_R = 3.0 eV about 170 s, so the barrier is unimportant only while 1/a stays small beside b/(ac).

Q: Is the apparent activation energy then the 0.9 eV of the relaxation step?

A: Not quite. Define E_X = −d ln X/d(1/kT) for each rate X. Since ln τ = ln s − ln a − ln c,

d ln τ/d(1/kT) = E_a + E_c − (aE_a+bE_b+cE_c)/s
= [(b+c)E_a − bE_b + (a+b)E_c]/s.

At 400 K and fixed field the slopes are 0.644, 0.503 and 0.900 eV, so the result is (221.5 − 150.0 + 270.2)/346 = 0.988 eV. A direct numerical slope of ln τ between 399.5 and 400.5 K also gives 0.988 eV. At 300 K and the same field the model gives τ ≈ 8×10⁴ s. Both figures belong to the triangular well: the other treatments of the well described below give activation energies between 0.88 and 1.02 eV, and times at 300 K between 7×10³ and 3×10⁵ s.

Q: Does the same step limit capture at other fields?

A: No. At 400 K, with the hole density and subband energy following the field, the model gives:

4 MV/cm: a = 0.064, b = 3590 s⁻¹, τ ≈ 1250 s
6 MV/cm: a = 2.0, b = 298 s⁻¹, τ = 3.8 s
8 MV/cm: a = 38.8, b = 21.2 s⁻¹, τ = 0.060 s

At 4 MV/cm the return dominates. At 8 MV/cm the three parts 1/a, 1/c and b/(ac) are 26, 22 and 12 ms, and no step controls the time alone. The ratio of standard deviation to mean has fallen to 0.83, so a single exponential is no longer a good description. This reading holds for a prefactor kept fixed across the table, and at 8 MV/cm the prefactor is not protected. Quantum nuclei, a sloping tunnel barrier and an impact rate that follows the well together multiply a and b by about 5, which gives parts of 5, 22 and 12 ms, τ ≈ 0.039 s and a ratio of 0.92. If a grew further while b fell, τ would approach the floor 1/c = 22 ms, which exists because c was taken as independent of field. With the fixed prefactor, τ comes within 10% of this floor only near 10 MV/cm, about the rough breakdown field.

Q: You treated the nuclei classically and the tunnel barrier as rectangular. How wrong is 3.78 s?

A: Take the corrections one at a time. A quantum treatment with a single vibrational mode of 0.05 eV, evaluated at the subband bottom, multiplies a and b by 2.0 and gives 3.53 s. A sloping tunnel barrier, measured from the subband level of the hole instead of the valence edge, multiplies them by 1.56 and gives 3.60 s; most of this factor comes from the subband energy, not from the slope. Two further subbands at a fixed Fermi level multiply them by 1.07 and give 3.75 s. These changes are small because each alters the 1/(ra) term alone. Anything that changes b/a or c is not protected in this way. At the same hole density, letting the hole penetrate the 4.5 eV oxide barrier gives 7.3 s, a self-consistent well with a hard wall gives 0.75 s, and the two together give 2.0 s (for a hole mass of 0.4 in the oxide; masses from 0.3 to 1.0 give 1.8 to 3.4 s). Adding light-hole and split-off subbands to the triangular well as uncoupled parabolic bands with typical masses gives 5.7 s; with all three changes the result is about 3.1 s. Coupling the bands raises these times: a six-band k·p treatment with a hard wall gives about 13 s in the triangular well (it moves by 2% between two bases and meshes) and about 2.0 s in the self-consistent well. A degeneracy ratio of two between the defect states would move τ to about 2 s or about 7 s, and no quantum correction has been applied to c. Even for fixed defect energies, the treatment of the channel alone spreads τ from about 0.75 to 13 s. The cross section and the attempt rate are chosen values and add to this: a cross section of 10⁻¹⁷ cm² gives 53 s, and attempt rates of 10¹² and 10¹⁴ s⁻¹ give 33 and 0.83 s.

Electrons from the metal gate are a different matter, since they add to b without raising a in the same proportion. Counting only electrons within about kT of the gate Fermi level gives 20 s⁻¹ and τ ≈ 4.0 s, but this undercounts, because the barrier for this return is low and electrons below the Fermi level also take part. Integration over energy and transverse momentum, with the same barriers and cross section, gives between about 140 and 1000 s⁻¹, depending on how transverse momentum and the barrier slope are treated. Then τ lies between about 5 and 15 s.

A side path through a neutral metastable state behind a 1.2 eV barrier is entered at 0.0076 s⁻¹ at most. If it led on to state 2, it could shorten τ by no more than about 3%. A long detention in that side state has not been estimated.

Q: State 2 is not permanent either. Does its decay spoil the result?

A: It cannot change a first arrival, which is over before any decay of state 2 begins. It does limit what happens later. With state 2 lying 0.4 eV below 2', the return rate is d = 4.2×10⁻⁴ s⁻¹. Reading the chain backwards, with d as the first step, b as the last and c as the return, the same formula gives a mean time from 2 to 1 of (b+c+d)/(bd) ≈ 2760 s under unchanged bias. The stationary occupation of state 2 is 0.9986. Both figures leave out the gate return; adding 140 to 1000 s⁻¹ to b gives about 2650 to 2480 s and 0.998 to 0.994.

Q: How close is this to a real gate stack?

A: The layer thicknesses and the temperature are roughly typical of bias-temperature stress on high-k transistors. The field belongs to accelerated stress rather than ordinary use; it is 0.6 of a rough breakdown field of 10 MV/cm. The defect energies are round model values. The assumption that real devices break most plainly is that of one defect with one set of energies, because an amorphous oxide contains a distribution of them. Raising the relaxation barrier by 0.1 eV, with all else fixed, divides c by exp(0.1/0.03447) ≈ 18. Then τ = 0.50 + 18 × 3.28 ≈ 60 s. This shift is far larger than the prefactor corrections above, so 3.78 s describes the model defect and does not predict the response of a whole device.

Q: When should I not use the formula at all?

A: When the rates change during the wait, as under a gate voltage that switches before capture is complete, the time-dependent master equation is needed, unless the switching is fast compared with all the rates. In that limit the formula holds with time-averaged rates: a square wave spending equal times at 6 and 4 MV/cm gives 42.1 s at 10 kHz against 42.2 s from the averaged rates. At 0.1 Hz it gives 5.6 s if it starts with the 6 MV/cm half and 10.6 s if it starts with the 4 MV/cm half. When a direct transition from 1 to 2 competes, that path must be added to the first-step equations. And if c tends to zero, τ diverges: the defect still charges after a mean time 1/a, but it reaches the stable state ever later, and at c = 0 not at all. The numerical output below lists the remaining inputs and the intermediate fields.

Numbers as computed

```
T = 400 K, kT = 0.03447 eV
interlayer field = 6.0 MV/cm, depth = 0.6 nm
SiO2 = 1.0 nm, HfO2 = 2.0 nm
permittivities SiO2, Si, HfO2 = 3.9, 11.7, 20.0
hole masses normal, plane = 0.3, 0.6 m_e
SiO2 tunnelling: 0.4 m_e, 4.5 eV
HfO2 tunnelling: 0.2 m_e, 2.5 eV
cross section = 1.0e-15 cm2
impact rate = 5.0e+13 1/s, attempt = 1.0e+13 1/s
E_R = 2.2 eV, zero-field level = 0.85 eV
barrier 2'->2 = 0.9 eV, 2 below 2' = 0.4 eV
depletion = 3.00e+12 1/cm2, holes = 9.932e+12 1/cm2
lowest subband = 0.2910 eV, eta = 0.7687
energy step Delta = 0.1990 eV
forward barrier at subband edge = 0.6540 eV
tunnel factor = 2.617e-04
a = 1.999 1/s, b = 298.2 1/s, c = 45.76 1/s
tau = 3.782 s
parts 1/a, 1/c, b/(ac) = 0.5001, 0.02185, 3.26 s
mean visits to 2' = 7.517
time in 1 = 3.76 s, in 2' = 0.02185 s
decay rates = 0.2646, 345.7 1/s
standard deviation / mean = 0.99924
fraction captured at t = tau: 0.6321
slopes E_a, E_b, E_c = 0.644, 0.503, 0.900 eV
apparent activation energy of tau = 0.988 eV
field MV/cm | a 1/s | b 1/s | c 1/s | tau s | std/mean
4 | 0.0635 | 3.59e+03 | 45.8 | 1.25e+03 | 1.000
5 | 0.385 | 1.05e+03 | 45.8 | 62.5 | 1.000
6 | 2 | 298 | 45.8 | 3.78 | 0.999
7 | 9.25 | 81.2 | 45.8 | 0.322 | 0.977
8 | 38.8 | 21.2 | 45.8 | 0.0596 | 0.826
simulation a,b,c = 1.0, 2.0, 1.5 1/s: mean 2.9967 +- 0.0062 s
formula for the same rates: 3.0000 s
neglected effect: factor on a and b | new tau s
quantum nuclei (0.05 eV): 2.008 | 3.531
sloping barrier: 1.559 | 3.602
three subbands: 1.069 | 3.749
gate return, order of magnitude = 2.0e+01 1/s
tau with gate return = 4 s
side path (1.2 eV) at most 7.60e-03 1/s
side-path bound times tau = 0.0287
return 2->2' = 4.176e-04 1/s, mean 2->1 time = 2762 s
stationary occupancy of 2 = 0.99863
300 K: a, b, c = 0.00396, 2.41, 0.0076 1/s
300 K: tau = 8.03e+04 s
field / rough breakdown field (10 MV/cm) = 0.60
```
